# Error map of the closed-form Marcus-Hush-Chidsey electrode rate: verification in Python

```python
# Result under test: the Zeng-Smith-Bai-Bazant closed form
#   I ~ sqrt(pi lam) erfc((lam - sqrt(a + h^2)) / (2 sqrt(lam))) / (1 + exp(-h)),
#   a = 1 + sqrt(lam),
# for the Marcus-Hush-Chidsey integral
#   I(lam, h) = int exp(-(lam - h - x)^2 / (4 lam)) / (1 + exp(x)) dx,
# and the map of its relative error.
# lam: reorganisation energy / kT; h: driving (favourable overpotential) / kT;
# x: electron (or hole) energy from the Fermi level / kT.
# Logarithms are used throughout so that very small rates keep full precision.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, expit, ive, log_ndtr


def log_terms(lam, h, step):
    """Nodes and log of the integrand; one row for each driving h."""
    h = np.atleast_1d(np.asarray(h, dtype=float))
    width = lam + np.max(np.abs(h)) + 14 * np.sqrt(2 * lam)
    n = int(np.ceil(width / step))
    x = step * np.arange(-n, n + 1)
    logs = -(lam - h[:, None] - x) ** 2 / (4 * lam) - np.logaddexp(0, x)
    return x, logs


def log_rate(lam, h, step=0.25):
    """Log of the integral by the trapezoidal rule on the whole line."""
    _, logs = log_terms(lam, h, step)
    top = logs.max(axis=1)
    total = top + np.log(np.exp(logs - top[:, None]).sum(axis=1) * step)
    return total.reshape(np.shape(h))[()]


def log_closed(lam, h, a=None):
    """Log of the closed form; a is the smoothing constant."""
    h = np.asarray(h, dtype=float)
    a = 1 + np.sqrt(lam) if a is None else a
    z = (lam - np.sqrt(a + h ** 2)) / (2 * np.sqrt(lam))
    log_erfc = np.log(2) + log_ndtr(-np.sqrt(2) * z)
    return (0.5 * np.log(np.pi * lam) + log_erfc - np.logaddexp(0, -h))[()]


def rel_error(lam, h, a=None):
    return np.expm1(log_closed(lam, h, a) - log_rate(lam, h))


def mean_energy(lam, h):
    """Mean of x weighted by the integrand."""
    x, logs = log_terms(lam, h, 0.25)
    w = np.exp(logs[0] - logs[0].max())
    return float((w * x).sum() / w.sum())


def large_lam_ratio(lam, h):
    """Leading large-lam ratio closed form / integral for 0 <= h < lam."""
    s = np.sqrt(1 + np.sqrt(lam) + h ** 2)
    alpha, beta = (lam - h) / (2 * lam), (lam - s) / (2 * lam)
    gain = np.exp((s - h) * (2 * lam - h - s) / (4 * lam))
    return np.sin(np.pi * alpha) * gain / (np.pi * beta * (1 + np.exp(-h)))


def quantum_ratio(lam_out, lam_in, w, h):
    """Rate with one quantum mode (quantum w) / fully classical rate."""
    huang = lam_in / w
    nbar = 1 / np.expm1(w)
    arg = 2 * huang * np.sqrt(nbar * (nbar + 1))
    spread = huang * (2 * nbar + 1)
    m = int(huang + 12 * np.sqrt(spread) + 20)
    n = np.arange(-m, m + 1)
    p = np.exp(arg - spread + n * w / 2) * ive(np.abs(n), arg)
    assert abs(p.sum() - 1) < 1e-8
    quantum = (p * np.exp(log_rate(lam_out, h - n * w))).sum()
    classical = np.exp(log_rate(lam_out + lam_in, h))
    return quantum / classical * np.sqrt((lam_out + lam_in) / lam_out)


# Inputs of the example (rough typical values for an acid iron bath)
T = 323.15                # K
lam_eV = 1.2              # eV
drive_V = 0.2             # V
k_std = 0.005             # cm/s
conc = 0.5e-3             # mol/cm3
diff = 1e-5               # cm2/s
layer = 2e-3              # cm
gap, conductivity = 0.1, 0.3      # cm, S/cm
phi2 = 0.01               # V, potential at the reaction plane
lam_in_eV, quantum_eV = 0.6, 0.055
dos_slope = 0.3           # relative change per eV
kT = const.k * T / const.e
faraday = const.N_A * const.e
lam, h = lam_eV / kT, drive_V / kT

# Trapezoidal sum against adaptive quadrature of the definition
quad_dev = 0.0
for l_t, h_t in [(3.6, 0.0), (3.6, 9.0), (lam, 0.0), (lam, h), (20.0, 50.0)]:
    def f(x):
        return np.exp(-(l_t - h_t - x) ** 2 / (4 * l_t)) * expit(-x)
    edges = np.arange(-150, 151, 10)
    ref = sum(quad(f, lo, hi, epsabs=1e-20, epsrel=1e-10)[0]
              for lo, hi in zip(edges[:-1], edges[1:]))
    quad_dev = max(quad_dev, abs(np.exp(log_rate(l_t, h_t)) / ref - 1))
assert quad_dev < 1e-8

# Detailed balance of the integral; the error is even in the driving
h_set = np.linspace(0, 60, 25)
assert np.allclose(log_rate(lam, h_set) - log_rate(lam, -h_set), h_set,
                   atol=1e-9)
assert np.allclose(rel_error(lam, h_set), rel_error(lam, -h_set), atol=1e-9)

# Sharp Fermi step gives the complementary error function
sharp = quad(lambda x: np.exp(-(20 - 8 - x) ** 2 / 80), -100, 0,
             epsabs=1e-14, epsrel=1e-11)[0]
formula = np.sqrt(20 * np.pi) * erfc(12 / (2 * np.sqrt(20)))
assert abs(sharp / formula - 1) < 1e-8

# Limits in which the closed form is good
small = np.exp(log_closed(0.01, 0.0) - log_rate(0.01, 0.0, 0.02)) - 1
assert abs(small) < 0.01
assert abs(rel_error(lam, 3 * lam)) < 1e-3

# Large-lam limits in which it is not
big = 1e4
a_big = 1 + np.sqrt(big)
ratio_zero = 1 + rel_error(big, 0.0)
limit_zero = np.exp(np.sqrt(a_big) / 2) / np.pi
assert abs(ratio_zero / limit_zero - 1) < 5e-3
theta = 0.3
alpha = (1 - theta) / 2
ratio_theta = 1 + rel_error(big, theta * big)
limit_theta = np.sin(np.pi * alpha) / (np.pi * alpha)
first_order = np.exp(alpha * a_big / (2 * theta * big))
assert abs(ratio_theta / (limit_theta * first_order) - 1) < 1e-3
a_limit = (2 * np.log(np.pi)) ** 2
assert abs(rel_error(big, 0.0, a_limit)) < 2e-3
h_half = np.linspace(0, lam / 2, 40)
asym_dev = np.max(np.abs(large_lam_ratio(lam, h_half)
                         / (1 + rel_error(lam, h_half)) - 1))
assert asym_dev < 0.05

# Error law of the coarse trapezoidal sum
coarse = np.expm1(log_rate(big, 0.0, 2.0) - log_rate(big, 0.0))
coarse_law = 2 / np.cosh(2 * np.pi ** 2 / 2.0)
assert abs(coarse / coarse_law - 1) < 0.01

# Local transfer coefficient: finite difference against the mean energy
slope = (log_rate(lam, h + 1e-3) - log_rate(lam, h - 1e-3)) / 2e-3
x_mean = mean_energy(lam, h)
assert abs(slope - (lam - h - x_mean) / (2 * lam)) < 1e-6

# The quantum-mode sum returns to the classical rate for a soft mode
assert abs(quantum_ratio(lam / 2, lam / 2, 0.1, 0.0) - 1) < 0.01

# Error map
lam_grid = np.linspace(0.1, 2.0, 96)
eta_grid = np.linspace(0.0, 2.0, 161)
err = np.array([rel_error(l / kT, eta_grid / kT) for l in lam_grid])
i_max = np.unravel_index(err.argmax(), err.shape)
i_min = np.unravel_index(err.argmin(), err.shape)
assert i_max == (len(lam_grid) - 1, 0)
step_dev = {}
for step in (2.0, 1.0):
    step_dev[step] = max(
        np.max(np.abs(np.expm1(log_rate(l / kT, eta_grid / kT, step)
                               - log_rate(l / kT, eta_grid / kT))))
        for l in lam_grid[::8])
assert step_dev[2.0] < 2e-3 and step_dev[1.0] < 1e-6
lam_cross = brentq(lambda l: rel_error(l, 0.0), 5, 20)
lam_ten = brentq(lambda l: rel_error(l, 0.0) - 0.1, lam_cross, 60)

# Nodes that matter in the unit-step sum for the example
_, logs = log_terms(lam, h, 1.0)
keep = logs[0] > logs[0].max() + np.log(1e-9)
short_sum = np.exp(logs[0][keep]).sum()
short_dev = abs(short_sum / np.exp(log_rate(lam, h)) - 1)
assert short_dev < 1e-6

# Example: errors, fitted smoothing constant, rates and currents
e0, e1 = rel_error(lam, 0.0), rel_error(lam, h)
row = rel_error(lam, eta_grid / kT)
norm_row = (1 + row) / (1 + e0) - 1
j_norm = np.argmax(np.abs(norm_row))
a_fit = brentq(lambda a: log_closed(lam, 0.0, a) - log_rate(lam, 0.0), 0.1, 50)
fit_row = rel_error(lam, eta_grid / kT, a_fit)
j_fit = np.argmax(np.abs(fit_row))
gain = np.exp(log_rate(lam, h) - log_rate(lam, 0.0))
gain_closed = np.exp(log_closed(lam, h) - log_closed(lam, 0.0))
k_q, k_c, k_bv = k_std * gain, k_std * gain_closed, k_std * np.exp(h / 2)
k_diff = diff / layer


def current(k):
    return faraday * conc / (1 / k + 1 / k_diff)


j_q, j_c = current(k_q), current(k_c)

# Neglected effects for the same numbers
def layer_factor(drive):
    return np.exp(-2 * phi2 / kT + log_rate(lam, drive - phi2 / kT)
                  - log_rate(lam, drive))


quantum = [quantum_ratio((lam_eV - lam_in_eV) / kT, lam_in_eV / kT,
                         quantum_eV / kT, d) for d in (0.0, h)]
lam_up = (lam_eV + 0.1) / kT
gain_up = np.exp(log_rate(lam_up, h) - log_rate(lam_up, 0.0))
std_up = np.exp(log_rate(lam_up, 0.0) - log_rate(lam, 0.0)) \
    * np.sqrt(lam / lam_up)

print(f"temperature {T:.2f} K, kT {kT:.5f} eV")
print(f"example lambda {lam_eV} eV = {lam:.2f} kT")
print(f"example driving {drive_V} V = {h:.3f} kT/e")
print(f"sum against adaptive quadrature, max rel. dev. {quad_dev:.1e}")
cols = np.array([0, 0.05, 0.1, 0.2, 0.4, 0.8, 1.2, 1.6])
print("error of closed form in %; columns: overpotential in V")
print("lambda/eV " + " ".join(f"{c:6.2f}" for c in cols))
for l in (0.1, 0.2, 0.4, 0.8, 1.2, 1.6, 2.0):
    vals = 100 * rel_error(l / kT, cols / kT)
    print(f"{l:9.1f} " + " ".join(f"{v:6.1f}" for v in vals))
print(f"map: {err.shape[0]} lambdas 0.1-2 eV, {err.shape[1]} drivings 0-2 V")
for name, i in (("largest", i_max), ("lowest", i_min)):
    print(f"{name} error {100 * err[i]:.1f} % at lambda "
          f"{lam_grid[i[0]]:.2f} eV, {eta_grid[i[1]]:.4f} V")
for lim in (0.05, 0.10):
    part = 100 * np.mean(np.abs(err) < lim)
    print(f"share of map with |error| < {100 * lim:.0f} %: {part:.1f} %")
print(f"zero-driving error vanishes at lambda {lam_cross * kT:.3f} eV "
      f"({lam_cross:.2f} kT)")
print(f"zero-driving error is +10 % at lambda {lam_ten * kT:.3f} eV")
print(f"lambda 10000 kT, h=0: ratio {ratio_zero:.2f}, law {limit_zero:.2f}")
print(f"same lambda, h=0.3 lambda: ratio {ratio_theta:.4f}, "
      f"limit {limit_theta:.4f}")
print(f"large-lambda law at 1.2 eV, h<lambda/2: dev. {100*asym_dev:.2f} %")
print(f"a at 1.2 eV: used {1 + np.sqrt(lam):.3f}, needed {a_fit:.3f}, "
      f"limit {a_limit:.3f}")
print(f"worst error with needed a: {100 * fit_row[j_fit]:.1f} % "
      f"at {eta_grid[j_fit]:.4f} V")
print(f"step 2 at lambda 10000 kT: error {coarse:.3e}, law {coarse_law:.3e}")
print(f"max sum error on map rows: step 2 {step_dev[2.0]:.1e}, "
      f"step 1 {step_dev[1.0]:.1e}")
print(f"step-1 nodes needed in example {keep.sum()}, error {short_dev:.1e}")
print(f"example error: {100 * e0:.1f} % at 0 V, {100 * e1:.1f} % at 0.2 V")
print(f"normalised error at 0.2 V {100 * (gain_closed / gain - 1):.1f} %")
print(f"worst normalised error {100 * norm_row[j_norm]:.1f} % "
      f"at {eta_grid[j_norm]:.4f} V")
print(f"transfer coefficient at 0.2 V {slope:.4f}, mean x {x_mean:.3f} kT")
print(f"standard rate constant {k_std} cm/s, ferrous {conc * 1e3} mol/L")
print(f"rate constant, quadrature {k_q:.4f} cm/s, closed {k_c:.4f} cm/s")
print(f"rate constant, Butler-Volmer with 1/2: {k_bv:.4f} cm/s")
print(f"D {diff:.0e} cm2/s, layer {layer * 1e4:.0f} um, "
      f"D/layer {k_diff:.4f} cm/s")
print(f"kinetic current density alone {faraday * conc * k_q:.2f} A/cm2")
print(f"with diffusion: quadrature {j_q:.4f}, closed {j_c:.4f} A/cm2")
print(f"closed-form error left in that current {100*(j_c/j_q-1):.2f} %")
print(f"ohmic drop over {gap} cm at {conductivity} S/cm: "
      f"{j_q * gap / conductivity:.3f} V")
print(f"double layer {phi2} V: rate factor {layer_factor(0.0):.3f} at 0 V, "
      f"{layer_factor(h):.3f} at 0.2 V")
print(f"stretch {quantum_eV} eV, inner lambda {lam_in_eV} eV: quantum factor "
      f"{quantum[0]:.3f} at 0 V, {quantum[1]:.3f} at 0.2 V")
print(f"density-of-states slope {dos_slope}/eV: rate change "
      f"{100 * abs(dos_slope * kT * x_mean):.2f} %")
print(f"lambda +0.1 eV: k/k(0 V) changes {100 * (gain_up / gain - 1):.1f} %, "
      f"k(0 V) by factor {std_up:.3f}")
print("no test failed")
```

Printed output:

```
temperature 323.15 K, kT 0.02785 eV
example lambda 1.2 eV = 43.09 kT
example driving 0.2 V = 7.182 kT/e
sum against adaptive quadrature, max rel. dev. 5.6e-16
error of closed form in %; columns: overpotential in V
lambda/eV   0.00   0.05   0.10   0.20   0.40   0.80   1.20   1.60
      0.1   -8.7    1.0    8.4    6.0    0.1    0.0    0.0    0.0
      0.2   -5.5   -1.0    2.5    5.2    1.8    0.0    0.0    0.0
      0.4    2.5    1.8   -0.9   -1.6    2.5    0.2    0.0    0.0
      0.8   16.9   10.6    1.0   -7.0   -5.1    1.2    0.4    0.0
      1.2   29.3   19.3    4.9   -7.8   -9.7   -2.8    0.8    0.5
      1.6   40.4   27.4    9.1   -7.4  -12.1   -6.9   -1.7    0.6
      2.0   50.5   34.9   13.4   -6.3  -13.5  -10.0   -4.8   -1.1
map: 96 lambdas 0.1-2 eV, 161 drivings 0-2 V
largest error 50.5 % at lambda 2.00 eV, 0.0000 V
lowest error -13.5 % at lambda 2.00 eV, 0.4375 V
share of map with |error| < 5 %: 74.8 %
share of map with |error| < 10 %: 89.3 %
zero-driving error vanishes at lambda 0.337 eV (12.10 kT)
zero-driving error is +10 % at lambda 0.599 eV
lambda 10000 kT, h=0: ratio 48.36, law 48.43
same lambda, h=0.3 lambda: ratio 0.8151, limit 0.8103
large-lambda law at 1.2 eV, h<lambda/2: dev. 1.14 %
a at 1.2 eV: used 7.565, needed 4.971, limit 5.242
worst error with needed a: -14.8 % at 0.2375 V
step 2 at lambda 10000 kT: error 2.070e-04, law 2.069e-04
max sum error on map rows: step 2 6.0e-04, step 1 3.1e-08
step-1 nodes needed in example 63, error 1.1e-08
example error: 29.3 % at 0 V, -7.8 % at 0.2 V
normalised error at 0.2 V -28.7 %
worst normalised error -30.6 % at 0.3125 V
transfer coefficient at 0.2 V 0.4247, mean x -0.689 kT
standard rate constant 0.005 cm/s, ferrous 0.5 mol/L
rate constant, quadrature 0.1383 cm/s, closed 0.0986 cm/s
rate constant, Butler-Volmer with 1/2: 0.1814 cm/s
D 1e-05 cm2/s, layer 20 um, D/layer 0.0050 cm/s
kinetic current density alone 6.67 A/cm2
with diffusion: quadrature 0.2328, closed 0.2296 A/cm2
closed-form error left in that current -1.39 %
ohmic drop over 0.1 cm at 0.3 S/cm: 0.078 V
double layer 0.01 V: rate factor 0.407 at 0 V, 0.418 at 0.2 V
stretch 0.055 eV, inner lambda 0.6 eV: quantum factor 1.546 at 0 V, 1.512 at 0.2 V
density-of-states slope 0.3/eV: rate change 0.58 %
lambda +0.1 eV: k/k(0 V) changes 1.9 %, k(0 V) by factor 0.393
no test failed
```
